# Frenkel-Pair Separation and Survival Curve from the Escape Fraction: a numerical check

```python
"""Neutral vacancy-interstitial pair: separation from escape, then survival.

Result under test: a pair starting at separation r0, with relative diffusivity
D and certain annihilation at separation R, survives to time t with probability
    S(t) = 1 - (R/r0) erfc((r0 - R)/sqrt(4 D t)),
so the ultimate escape fraction phi = 1 - R/r0 gives r0 = R/(1 - phi).
Lengths are in nm, times in s, energies in eV, temperatures in K.
The example is a Frenkel pair in copper with rough typical parameters.
"""
import numpy as np
from scipy.constants import k as k_joule, e as e_charge
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erfc, erfcinv, erfinv

kB = k_joule / e_charge
lattice = 0.36             # copper lattice constant, rough
E_int, E_vac = 0.12, 0.70  # migration energies, rough
attempt = 1.0e13           # total attempt rate, 1/s, rough
T = 50.0
R = 1.2                    # effective capture radius, rough
phi = 0.60                 # ultimate escape fraction, chosen
ppm = 0.1                  # foreign vacancies per million sites
jump = lattice / np.sqrt(2)


def diffusivity(temp, barrier=E_int):
    return attempt * jump**2 / 6 * np.exp(-barrier / (kB * temp))


D = diffusivity(T)


def survival(r, t, radius=R):
    return 1 - radius / r * erfc((r - radius) / np.sqrt(4 * D * t))


r0 = R / (1 - phi)
tau = (r0 - R)**2 / (4 * D)
t_half = tau / erfcinv(0.5)**2
t_peak = (r0 - R)**2 / (6 * D)
t_close = tau / erfinv(0.01 / (1 - phi))**2
t1, t2 = 600.0, 2400.0

# Finite-volume solution of the radial backward equation on a log grid.
outer = R + 5 * np.sqrt(4 * D * t2)
faces = np.geomspace(R, outer, 1201)
centres = (faces[1:] + faces[:-1]) / 2
volumes = (faces[1:]**3 - faces[:-1]**3) / 3
link = D * faces[1:-1]**2 / np.diff(centres)
wall = D * ((R + centres[0]) / 2)**2 / (centres[0] - R)
loss_diag = np.zeros(len(centres))
loss_diag[:-1] += link
loss_diag[1:] += link
loss_diag[0] += wall
lam, vec = eigh_tridiagonal(-loss_diag / volumes,
                            link / np.sqrt(volumes[1:] * volumes[:-1]))
amplitude = vec.T @ np.sqrt(volumes)


def numeric_profile(t):
    return (vec @ (np.exp(lam * t) * amplitude)) / np.sqrt(volumes)


def numeric_survival(t):
    return np.interp(r0, centres, numeric_profile(t))


worst = max(abs(numeric_survival(t) - survival(r0, t))
            for t in (0.2 * tau, tau, t_half, 20 * tau, t1, t2))
assert worst < 5e-4
assert abs(numeric_survival(t_half) - (1 + phi) / 2) < 5e-4

# Peak of the recombination rate, from the spectral solution.
cell = np.searchsorted(centres, r0)
frac = (r0 - centres[cell - 1]) / (centres[cell] - centres[cell - 1])
row = ((1 - frac) * vec[cell - 1] / np.sqrt(volumes[cell - 1])
       + frac * vec[cell] / np.sqrt(volumes[cell]))
peak_times = np.linspace(0.2, 1.5, 521) * tau
rates = [-(row * amplitude * lam) @ np.exp(lam * t) for t in peak_times]
t_peak_num = peak_times[int(np.argmax(rates))]
assert abs(t_peak_num / t_peak - 1) < 0.02

# Slow tail, extrapolation and inversion, applied to the numerical curve.
S1, S2 = numeric_survival(t1), numeric_survival(t2)
tail = R / r0 * (r0 - R) / np.sqrt(np.pi * D * t2)
assert abs((S2 - phi) / tail - 1) < 0.02
r_naive = R / (1 - S1)
phi_extra = 2 * S2 - S1
r_extra = R / (1 - phi_extra)
r_solved = brentq(lambda r: survival(r, t1) - S1, 1.001 * R, 50 * R)
assert abs(r_extra / r0 - 1) < 0.01 and abs(r_solved / r0 - 1) < 0.01
assert abs(r_naive / r0 - 1) > 0.05   # the naive reading really fails


# Escape with an attraction U = -strength*kT*(R/r)^3.
def escape(r, strength):
    def weight(x):             # x = R/r
        return np.exp(-strength * x**3)
    return quad(weight, R / r, 1)[0] / quad(weight, 0, 1)[0]


def escape_ode(r, strength):
    def slope(s, y):
        return [y[1], -(2 / s - 3 * strength * R**3 / s**4) * y[1]]
    far = 2000 * R
    sol = solve_ivp(slope, (R, far), [0.0, 1.0], rtol=1e-9, atol=1e-12,
                    dense_output=True)
    return sol.sol(r)[0] / (sol.y[0, -1] + far * sol.y[1, -1])


assert abs(escape_ode(r0, 0.0) - (1 - R / r0)) < 1e-5
assert abs(escape_ode(r0, 1.0) - escape(r0, 1.0)) < 1e-5
phi_attr = escape(r0, 1.0)
r_attr = brentq(lambda r: escape(r, 1.0) - phi, 1.001 * R, 50 * R)

# Sensitivity of the recovered separation, by finite difference of the
# root of the numerically integrated escape probability.
step = 0.005
roots = [brentq(lambda r: escape_ode(r, 0.0) - p, 1.01 * R, 20 * R, xtol=1e-8)
         for p in (phi - step, phi + step)]
slope_r0 = r0**2 / R
assert abs((roots[1] - roots[0]) / (2 * step) / slope_r0 - 1) < 1e-3

# Encounters with foreign vacancies.
density = ppm * 1e-6 * 4 / lattice**3


def encounters(t):
    return 4 * np.pi * R * D * density * (t + 2 * R * np.sqrt(t / (np.pi * D)))


swept = 4 * np.pi * np.sum(volumes * (1 - numeric_profile(t1)))
# The inner sphere holds no starting points, so only the outside is counted.
assert abs(density * swept / encounters(t1) - 1) < 2e-3
phi_foreign = (2 * S2 * np.exp(-encounters(t2))
               - S1 * np.exp(-encounters(t1)))

# Discrete jumps: survival of a walk on the fcc lattice, one octant stored.
size = 65
idx = np.arange(size)
nx, ny, nz = np.meshgrid(idx, idx, idx, indexing="ij")
square = nx**2 + ny**2 + nz**2
absorbed = square * (lattice / 2)**2 <= R**2


def pair_sum(field, axis):
    src = np.moveaxis(field, axis, 0)
    out = np.empty_like(src)
    out[1:-1] = src[2:] + src[:-2]
    out[0], out[-1] = 2 * src[1], 2 * src[-2]
    return np.moveaxis(out, 0, axis)


jump_rate = 6 * D / jump**2
n_jumps = int(round(jump_rate * t_half))
walk = np.where(absorbed, 0.0, 1.0)
for _ in range(n_jumps):
    along_z = pair_sum(walk, 2)
    walk = (pair_sum(pair_sum(walk, 1) + along_z, 0)
            + pair_sum(along_z, 1)) / 12
    walk[absorbed] = 0.0
on_fcc = (nx + ny + nz) % 2 == 0
distance = np.sqrt(square) * lattice / 2
shell_sq = square[on_fcc][np.argmin(np.abs(distance[on_fcc] - r0))]
shell = on_fcc & (square == shell_sq)
copies = 2.0**((nx > 0).astype(int) + (ny > 0) + (nz > 0))
S_lattice = np.average(walk[shell], weights=copies[shell])
r_shell = np.sqrt(shell_sq) * lattice / 2
t_walk = n_jumps / jump_rate
S_cont = survival(r_shell, t_walk)
R_lattice = brentq(lambda q: survival(r_shell, t_walk, q) - S_lattice,
                   0.3 * R, 2 * R)
assert abs(S_lattice - S_cont) < 0.04

# Two equally likely separations with the same plateau.
r_a = 2.0
r_b = 1 / (2 / r0 - 1 / r_a)


def mixed(t):
    return (survival(r_a, t) + survival(r_b, t)) / 2


assert abs((escape_ode(r_a, 0.0) + escape_ode(r_b, 0.0)) / 2 - phi) < 1e-5

T_use = 350.0
D_use = diffusivity(T_use)
tau_use = (r0 - R)**2 / (4 * D_use)
vac_rate = attempt * np.exp(-E_vac / (kB * T))
vac_rate_use = attempt * np.exp(-E_vac / (kB * T_use))

print(f"inputs: R = {R} nm, phi = {phi}, T = {T} K, a = {lattice} nm")
print(f"inputs: E_int = {E_int} eV, E_vac = {E_vac} eV, rate {attempt:.0e} 1/s")
print(f"thermal energy kT = {1e3 * kB * T:.3f} meV")
print(f"jump length = {jump:.4f} nm")
print(f"diffusivity D = {D:.5f} nm^2/s = {D * 1e-14:.3e} cm^2/s")
print(f"recovered separation r0 = {r0:.3f} nm")
print(f"sensitivity dr0/dphi = {slope_r0:.2f} nm")
print(f"r0 for phi -/+ 0.02 = {R/(1-phi+0.02):.3f}, {R/(1-phi-0.02):.3f} nm")
print(f"time scale tau = {tau:.3f} s")
print(f"half of doomed pairs gone at t_half = {t_half:.2f} s")
print(f"peak rate time: formula {t_peak:.3f} s, numerical {t_peak_num:.3f} s")
print(f"within 0.01 of plateau at {t_close:.0f} s = {t_close / 3600:.2f} h")
print("survival: time (s), formula, finite-volume")
for t in (1.0, 3.0, 10.0, 30.0, 100.0, t1, t2):
    print(f"  {t:7.0f}  {survival(r0, t):.4f}  {numeric_survival(t):.4f}")
print(f"largest formula-numerical difference tested = {worst:.1e}")
print(f"tail estimate of S - phi at {t2:.0f} s = {tail:.4f}")
print(f"r0 if S({t1:.0f} s) is taken for plateau = {r_naive:.3f} nm")
print(f"r0 from solving S({t1:.0f} s) = {r_solved:.3f} nm")
print(f"extrapolated phi = {phi_extra:.4f}, r0 = {r_extra:.3f} nm")
print(f"attraction kT at R: phi at same r0 = {phi_attr:.4f}")
print(f"attraction kT at R: r0 for same phi = {r_attr:.3f} nm")
print(f"foreign vacancies: {ppm} ppm = {density:.3e} nm^-3")
for t in (t1, t2, t_close):
    print(f"  foreign loss by {t:.0f} s = {100*(1-np.exp(-encounters(t))):.2f} %")
print(f"extrapolated phi with foreign loss = {phi_foreign:.4f}")
print(f"r0 from that phi = {R / (1 - phi_foreign):.3f} nm")
print(f"fcc walk: {n_jumps} jumps, start at {r_shell:.4f} nm")
print(f"fcc walk survival = {S_lattice:.4f}, continuum = {S_cont:.4f}")
print(f"capture radius that fits fcc walk = {R_lattice:.4f} nm")
print(f"two separations with same plateau = {r_a:.2f}, {r_b:.2f} nm")
for t in (3.0, 10.0, 100.0):
    print(f"  S({t:.0f} s): mixed {mixed(t):.4f}, single {survival(r0, t):.4f}")
print(f"vacancy jumps by {t_close:.0f} s at {T:.0f} K = {vac_rate*t_close:.1e}")
print(f"tau factor for +0.01 eV barrier = {np.exp(0.01 / (kB * T)):.2f}")
print(f"tau factor for -1 K = {D / diffusivity(T - 1):.3f}")
print(f"at {T_use:.0f} K: D = {D_use*1e-14:.3e} cm^2/s, tau = {tau_use*1e9:.3f} ns")
print(f"at {T_use:.0f} K: vacancy jumps within tau = {vac_rate_use*tau_use:.1e}")
print("checks complete")
```

Output:

```
inputs: R = 1.2 nm, phi = 0.6, T = 50.0 K, a = 0.36 nm
inputs: E_int = 0.12 eV, E_vac = 0.7 eV, rate 1e+13 1/s
thermal energy kT = 4.309 meV
jump length = 0.2546 nm
diffusivity D = 0.08669 nm^2/s = 8.669e-16 cm^2/s
recovered separation r0 = 3.000 nm
sensitivity dr0/dphi = 7.50 nm
r0 for phi -/+ 0.02 = 2.857, 3.158 nm
time scale tau = 9.344 s
half of doomed pairs gone at t_half = 41.08 s
peak rate time: formula 6.229 s, numerical 6.237 s
within 0.01 of plateau at 19029 s = 5.29 h
survival: time (s), formula, finite-volume
        1  1.0000  1.0000
        3  0.9950  0.9950
       10  0.9314  0.9314
       30  0.8280  0.8280
      100  0.7338  0.7338
      600  0.6560  0.6560
     2400  0.6281  0.6281
largest formula-numerical difference tested = 1.7e-06
tail estimate of S - phi at 2400 s = 0.0282
r0 if S(600 s) is taken for plateau = 3.489 nm
r0 from solving S(600 s) = 3.000 nm
extrapolated phi = 0.6002, r0 = 3.002 nm
attraction kT at R: phi at same r0 = 0.5124
attraction kT at R: r0 for same phi = 3.683 nm
foreign vacancies: 0.1 ppm = 8.573e-06 nm^-3
  foreign loss by 600 s = 0.80 %
  foreign loss by 2400 s = 2.90 %
  foreign loss by 19029 s = 19.78 %
extrapolated phi with foreign loss = 0.5690
r0 from that phi = 2.784 nm
fcc walk: 330 jumps, start at 3.0012 nm
fcc walk survival = 0.8190, continuum = 0.8001
capture radius that fits fcc walk = 1.1259 nm
two separations with same plateau = 2.00, 6.00 nm
  S(3 s): mixed 0.9198, single 0.9950
  S(10 s): mixed 0.8369, single 0.9314
  S(100 s): mixed 0.7208, single 0.7338
vacancy jumps by 19029 s at 50 K = 5.3e-54
tau factor for +0.01 eV barrier = 10.18
tau factor for -1 K = 1.765
at 350 K: D = 2.021e-05 cm^2/s, tau = 0.401 ns
at 350 K: vacancy jumps within tau = 3.3e-07
checks complete
```
